# Safeguarded Newton method for the top-of-barrier ballistic transistor model, part 1

(Sections cited here and not found follow in the later parts.)

In the Rahman top-of-barrier model the whole transistor is reduced to one number, the potential energy \(U\) that shifts the channel bands at the highest point of the barrier. It obeys

\[
F(U)\equiv U-U_L-U_0\,[N(U)-N_0]=0,\qquad U_L=-q\sum_{i=G,D,S}\alpha_iV_i,\qquad U_0=\frac{q^2}{C_\Sigma},
\]

where \(N(U)\) is the electron number per length computed from bands \(E_n(k)\) that may be known only as a table, \(N_0\) is its value at zero bias, \(C_\Sigma=C_G+C_D+C_S\) and \(\alpha_i=C_i/C_\Sigma\). For rigid bands, fixed contact Fermi levels, constant capacitances with \(C_\Sigma>0\) and temperature \(T>0\), the slope is

\[
F'(U)=1+\frac{C_Q(U)}{C_\Sigma}>1,\qquad C_Q=-q^2\frac{dN}{dU}>0 .
\]

Consequently \(F\) has exactly one root \(U^*\); the root lies between \(U\) and \(U-F(U)\) for any trial value \(U\); and \(|U-U^*|\le|F(U)|\). Plain substitution and plain Newton iteration can both fall into two-cycles. Newton iteration inside a bracket, accepted only when it halves \(|F|\) and replaced by bisection otherwise, stops after a bounded number of passes and converges quadratically at the end.

Atomic units are awkward for a device, so energies are in eV, lengths in nm, voltages in V, capacitances per length in aF/nm and currents in µA. The symbol \(q>0\) is the elementary charge, \(kT\) the thermal energy and \(f(\varepsilon)=1/(1+e^{\varepsilon/kT})\) the Fermi function.

## The node equation

The top of the barrier is treated as a single electrostatic node of potential \(\phi\), tied by three capacitors per unit length to the gate, drain and source terminals at voltages \(V_G,V_D,V_S\). The plate of capacitor \(i\) that faces the node carries the charge \(C_i(\phi-V_i)\), and these plate charges add up to the net charge of the node. The node is taken to be neutral at zero bias: a fixed background cancels the \(N_0\) electrons per length present then, and all work-function differences are absorbed in the position of the zero-bias Fermi level \(E_F\) relative to the band bottom. With \(N\) electrons per length the net charge is \(-q(N-N_0)\), so

\[
\sum_iC_i(\phi-V_i)=-q(N-N_0).
\]

The left side is \(C_\Sigma\phi-\sum_iC_iV_i\). Dividing by \(C_\Sigma\) gives

\[
\phi=\sum_i\alpha_iV_i-\frac{q}{C_\Sigma}(N-N_0).
\]

An electron has potential energy \(U=-q\phi\), and multiplying by \(-q\) gives \(U=U_L+U_0(N-N_0)\). The first term is the shift imposed by the terminals at fixed charge; a positive gate voltage lowers the barrier. The second is the repulsion from the added electrons, which raises it. This is a mean-field (Hartree) description with one spatial degree of freedom. Since \(N\) depends on \(U\), the relation is the equation \(F(U)=0\). Two abbreviations are used throughout:

\[
c=U_L-U_0N_0,\qquad G(U)=U-F(U)=c+U_0N(U).
\]

\(G(U)\) is the potential that the capacitors would produce from the charge present at the trial value \(U\), and \(c\) is its value for an empty channel.

## One flat level, by hand

Take a single flat band at energy \(\varepsilon\) with \(n\) states per length, and both contacts at the same level \(\mu\). Then \(N=n\,f(\varepsilon+U-\mu)\). Define \(x=(U+\varepsilon-\mu)/kT\), \(x_c=(c+\varepsilon-\mu)/kT\) and \(\lambda=U_0n/kT\). Dividing \(F=U-c-U_0N\) by \(kT\) gives \(x-x_c-\lambda/(1+e^x)\). Choose the gate voltage so that \(x_c=-\lambda/2\). Because \(1-2/(1+e^x)=(e^x-1)/(e^x+1)=\tanh(x/2)\), the function and its companions become, in units of \(kT\),

\[
F(x)=x+\frac{\lambda}{2}\tanh\frac x2,\qquad F'(x)=1+\frac{\lambda}{4}\,\mathrm{sech}^2\frac x2,\qquad G(x)=-\frac{\lambda}{2}\tanh\frac x2 .
\]

For \(\lambda>0\) the slope lies between \(1\) and \(1+\lambda/4\). The function rises strictly from \(-\infty\) to \(+\infty\), so \(x=0\), the half-filled level, is the only root. For \(\lambda<-4\) the slope at the origin is negative while \(F\) still tends to \(\pm\infty\) at \(\pm\infty\); then \(F<0\) just to the right of the origin, and continuity forces a second root at positive \(x\) and, by oddness, a third at negative \(x\). The sign of \(U_0\), that is of \(C_\Sigma\), is therefore a real hypothesis.

For \(\lambda>0\), \(G(x)\) has the sign opposite to \(x\), so the root lies between \(x\) and \(G(x)\). A barrier that is too low admits too much charge, and that charge produces a barrier that is too high.

Substitution, \(x\leftarrow G(x)\), multiplies a small deviation by \(G'(0)=-\lambda/4\). It converges locally for \(\lambda<4\). For \(\lambda>4\) the equation \(x=(\lambda/2)\tanh(x/2)\) has a positive solution \(x_2\), because the right side starts with slope above one and stays bounded. Then \(G(x_2)=-x_2\) and \(G(-x_2)=x_2\), which is a two-cycle between an under-filled and an over-filled level; for \(\lambda\gg4\), \(x_2\approx\lambda/2\) and the two are nearly empty and nearly full.

Newton's step is \(y=x-F/F'\). It is odd in \(x\), so \(y=-x\) defines a two-cycle. That condition reads \(2xF'=F\), or, after inserting \(F\) and \(F'\) and collecting terms,

\[
h(x)=x+\frac{\lambda}{2}\left[x\,\mathrm{sech}^2\frac x2-\tanh\frac x2\right]=0 .
\]

Since \(\tanh(x/2)=\tfrac12\sinh x\,\mathrm{sech}^2(x/2)\), the bracket equals \(\mathrm{sech}^2(x/2)\,[x-\tfrac12\sinh x]\), which is negative wherever \(\sinh x>2x\). At such an \(x\), \(h\) is negative for large enough \(\lambda\), while \(h(\lambda/2)>0\) because \(\tanh<1\). A zero lies in between. For large \(\lambda\) the outer zero is at \(\lambda/2\) up to terms of order \(\lambda^2e^{-\lambda/2}\), as follows from \(\mathrm{sech}^2(x/2)\approx4e^{-x}\). The derivative of the Newton map is \(1-(F'^2-FF'')/F'^2=FF''/F'^2\). At the outer zero \(|F|\approx\lambda\), \(F'\approx1\) and \(|F''|=(\lambda/4)\,\mathrm{sech}^2(x/2)\tanh(x/2)\approx\lambda e^{-\lambda/2}\), so the derivative is of order \(\lambda^2e^{-\lambda/2}\ll1\) and the cycle attracts. A monotone function with a unique root does not make Newton's method safe: on the flat wings the tangent does not see the step in the middle.

The cure can be followed by hand for large \(\lambda\). Start at \(x_{\rm lo}=-\lambda/2\) and set \(\theta=\tanh(\lambda/4)<1\). The other end of the bracket is \(x_{\rm hi}=G(x_{\rm lo})=\lambda\theta/2\). The residuals are \(|F(x_{\rm lo})|=(\lambda/2)(1+\theta)\) and \(F(x_{\rm hi})=(\lambda/2)[\theta+\tanh(\lambda\theta/4)]\), and the second is smaller because \(\tanh(\lambda\theta/4)<\theta<1\). The Newton step is taken from the better end, \(x_{\rm hi}\). As \(F'>1\), the step is shorter than \(F\), so \(y>G(x_{\rm hi})>-\lambda/2\) and \(y\) is inside the bracket. It lands near \(-\lambda/2\), where \(|F|\approx\lambda\) again. The residual has not halved, and the step is rejected as a Newton step, though \(y\) replaces \(x_{\rm lo}\) as the left end. The midpoint of the new bracket is \(x_{\rm hi}-F/(2F')\). To first order in \(e^{-\lambda/2}\) one has \(x_{\rm hi}\approx(\lambda/2)(1-2e^{-\lambda/2})\), \(F\approx\lambda(1-2e^{-\lambda/2})\) and \(1/F'\approx1-\lambda e^{-\lambda/2}\), so the midpoint is \(\approx(\lambda^2/2)e^{-\lambda/2}\). One bisection has put the iterate on the steep part next to the root, where the tangent is a good guide. That it lands so close is due to the symmetric choice of \(x_c\); the general proof below relies on no such luck.

## The charge from numerical bands

Let the channel be quasi-one-dimensional with cell length \(a\), \(n_b\) bands \(E_n(k)\) from a Hermitian matrix \(H(k)\), and spin degeneracy \(g=2\). The potential shifts all bands rigidly, \(E_n(k)\to E_n(k)+U\). The velocity is \(v_n=\hbar^{-1}dE_n/dk\), which for a nondegenerate normalized eigenvector equals \(\hbar^{-1}\langle n|dH/dk|n\rangle\) by the Hellmann–Feynman theorem.

Put the source on the left. The model assumes that an electron at the top of the barrier that moves to the right came from the source without scattering, and that one that moves to the left came from the drain. For a smooth barrier this agrees with semiclassical motion if the band rises monotonically from \(k=0\) to the zone edge and is wide enough to contain the electron's energy all along the channel. A band with an inner maximum is different: away from the top the bands lie lower, an electron of fixed energy climbs within its band, and it can be turned back at that maximum. The formulas below then describe an idealized device in which every mode at the top is connected to both contacts without reflection. Right-movers are occupied with \(f_1=f(E+U-\mu_1)\) and left-movers with \(f_2=f(E+U-\mu_2)\), where \(\mu_1=E_F-qV_S\) and \(\mu_2=E_F-qV_D\) are held fixed by the contacts. The criterion is the sign of the velocity. It coincides with the sign of \(k\) only for bands that rise monotonically from \(k=0\) to the zone edge.

States occur with density \(g\,dk/2\pi\) per length. On a uniform grid of \(N_k\) points in the zone, \(\Delta k=2\pi/(N_ka)\), each grid state has weight \(g\,\Delta k/2\pi=g/(aN_k)\). With \(\theta_{nk}=1,\tfrac12,0\) for positive, zero and negative velocity,

\[
N(U)=\frac{g}{aN_k}\sum_{n,k}\big[\theta_{nk}f_1+(1-\theta_{nk})f_2\big].
\]

Time-reversal symmetry, \(H(-k)=H(k)^*\), simplifies this. For a Hermitian matrix the complex conjugate is the transpose and has the same eigenvalues, so \(E_n(-k)=E_n(k)\), and differentiation gives \(v_n(-k)=-v_n(k)\). On a grid symmetric under \(k\to-k\), the pair \(\pm k\) has one energy and \(\theta_{nk}+\theta_{n,-k}=1\), so it contributes \(f_1+f_2\) once. Sharing this equally between the two members gives

\[
N(U)=\frac{g}{2aN_k}\sum_{n,k}(f_1+f_2).
\]

No sorting is needed for the charge, and sorting by the sign of \(k\) gives the same \(N\), since that rule also assigns one member of each pair to each contact. \(N_0\) is this sum at \(U=0\), \(\mu_1=\mu_2=E_F\).

The grid sum converges exponentially at \(T>0\) when \(H(k)\) has hoppings of finite range. The summand \(s(k)=\sum_nf(E_n(k)+U-\mu)\) has period \(2\pi/a\). Individual bands have branch points at complex \(k\) near avoided crossings, but the sum over bands can be written as \(\oint\frac{dz}{2\pi i}f(z+U-\mu)\,\partial_z\ln\det[z-H(k)]\) on a contour around the eigenvalues, and this is analytic in \(k\) as long as no eigenvalue of \(H(k)\) reaches a pole of the Fermi function, the nearest of which are at \(\mu-U\pm i\pi kT\). Hence \(s\) is analytic and bounded by some \(B\) in a strip \(|\mathrm{Im}\,k|\le d\). Shifting the integration line in the Fourier coefficient \(s_m=\frac{a}{2\pi}\int s(k)e^{-imka}dk\) to the edge of the strip gives \(|s_m|\le Be^{-|m|ad}\). The grid average of \(e^{imka}\) is one when \(m\) is a multiple of \(N_k\) and zero otherwise (a geometric sum, for a grid containing \(k=0\)), so the grid average of \(s\) exceeds the zone average \(s_0\) by \(\sum_{j\ne0}s_{jN_k}\), which is of order \(e^{-N_kad}\). To first order in the imaginary part, \(d\approx\pi kT/(\hbar|v|)\) at the Fermi level, so low temperatures need finer grids.

## Existence and uniqueness in general

All versions of the charge have the form

\[
N(U)=\sum_sw_s\,f(\varepsilon_s+U-\mu_s),\qquad w_s>0,\qquad\sum_sw_s=N_{\max}=\frac{g\,n_b}{a},
\]

where \(s\) labels a state together with the contact that fills it. The proof uses only this form. It therefore holds without time reversal, on any grid with positive weights, and for the exact \(k\)-integral, where the sum becomes an integral over the finite zone and differentiation under the integral is allowed because the derivatives of \(f\) are bounded at \(T>0\). The equation that the computer solves has the same properties as the continuum equation, however coarse the grid.

Differentiating \(f=(1+e^{\varepsilon/kT})^{-1}\) gives \(f'=-e^{\varepsilon/kT}f^2/kT\), and \(e^{\varepsilon/kT}f=1-f\), so \(f'=-f(1-f)/kT\). Therefore

\[
D(U)\equiv-\frac{dN}{dU}=\sum_sw_s\frac{f_s(1-f_s)}{kT},\qquad F'=1+U_0D=1+\frac{C_Q}{C_\Sigma},\qquad C_Q=q^2D .
\]

\(C_Q\) is the quantum capacitance. Since \(0<f(1-f)\le\tfrac14\) and \(U_0>0\),

\[
1<F'(U)\le L\equiv1+\frac{U_0N_{\max}}{4kT}.
\]

The mean value theorem turns this into \(|U-U'|\le|F(U)-F(U')|\le L|U-U'|\) for any two points, with \(F(U)-F(U')\) having the sign of \(U-U'\).

Uniqueness follows at once: two roots would have \(|U-U'|\le0\). For existence, note \(0<N<N_{\max}\). At \(U=c\) one has \(F=-U_0N(c)<0\). At \(U=c+U_0N_{\max}\) one has \(F=U_0[N_{\max}-N]>0\). As \(F\) is continuous, a root \(U^*\) lies between. Setting \(U'=U^*\) in the inequality gives the two-sided estimate

\[
|U-U^*|\le|F(U)|\le L\,|U-U^*| .
\]

The left half makes the residual a rigorous stopping test: \(|F|\le\tau\) guarantees an error of at most \(\tau\) in \(U\) relative to the root of the discretized equation.

A tighter bracket costs one evaluation. \(G=c+U_0N\) is strictly decreasing and \(G(U^*)=U^*\). If \(U<U^*\) then \(G(U)>G(U^*)=U^*\), and if \(U>U^*\) then \(G(U)<U^*\). So \(U^*\) lies strictly between \(U\) and \(G(U)\), in an interval of width \(|F(U)|\). The same monotonicity proves existence without \(N_{\max}\): if \(U<G(U)\), then \(F(U)<0\) and \(F(G(U))=G(U)-G(G(U))>0\), because a decreasing \(G\) reverses the inequality \(U<G(U)\); the case \(U>G(U)\) is the mirror image. Unbounded model bands are thus covered whenever \(N\) is finite, continuous and decreasing. Filled valence bands may be included in the sum as well; they enter through \(N-N_0\), and they enlarge \(L\).

The hypotheses mark the limits. With \(U_0<0\), which an effective negative total capacitance would give, \(F'=1-|U_0|D\) can change sign and several roots can appear, as in the flat-level model. At \(T=0\) on a finite grid \(N\) is a staircase; \(F\) still increases, so there is at most one root, but it can jump across zero and have none. If the bands deform with the field, if the capacitances depend on \(U\), or if \(\mu_1\) is readjusted with \(U\) to keep a finite source neutral, then \(F'\) acquires further terms whose sign this argument does not control.

For rigid bands, fixed contact levels, constant capacitances with \(C_\Sigma>0\) and \(T>0\), the barrier equation has exactly one root, which lies between \(U\) and \(G(U)\) for any trial value \(U\) other than the root itself. What remains is to give a Newton method that finds it reliably, to derive the current and the response to the terminal voltages, and to work through an example.
